# Van Vleck paramagnetism of Sm³⁺: effective moment and induced spin: test program

```python
# Result under test: for Sm3+ (4f5, term 6H, L=5, S=5/2) with first interval D,
#   mu_eff^2 = 5/7 + (60/7) kT/D   (ground level plus its mixing with J=7/2),
#   induced spin <Sz> = 0 at kT = 5 D/24, where mu_eff^2 = 5/2,
# together with the sums over all six J levels that add thermal population.
# H = lam L.S + b (Lz + 2 Sz), b = mu_B B; energies are in kelvin (divided by k).
# chi = -d<Lz+2Sz>/db, sigma = d<Sz>/db, mu_eff^2 = 3 T chi (in mu_B^2).
from fractions import Fraction as Fr
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Hund's rules for five f electrons, all spins parallel
orbital_m = [3, 2, 1, 0, -1]
L = Fr(sum(orbital_m))
S = Fr(len(orbital_m), 2)
levels = [abs(L - S) + n for n in range(int(2 * S) + 1)]


# ---------- derived formulas: Lande factors, sum rule, level sums ----------
def lande(J):
    return 1 + (J * (J + 1) + S * (S + 1) - L * (L + 1)) / (2 * J * (J + 1))


up = {}          # mean over M of |<J M|Sz|J+1 M>|^2
down = {}        # mean over M of |<J M|Sz|J-1 M>|^2
for J in levels:
    down[J] = (2 * J - 1) / (2 * J + 1) * up[J - 1] if J - 1 in up else Fr(0)
    diagonal = (lande(J) - 1) ** 2 * J * (J + 1) / 3
    up[J] = S * (S + 1) / 3 - diagonal - down[J]


def level_sums(T, gap):
    """Return chi and sigma summed over all levels."""
    lam = gap / float(levels[0] + 1)
    Z = chi = sigma = 0.0
    for J in levels:
        j, g = float(J), float(lande(J))
        energy = lam / 2 * (j * (j + 1) - float(levels[0] * (levels[0] + 1)))
        weight = (2 * j + 1) * np.exp(-energy / T)
        mixing = 2 * (float(up[J]) / (lam * (j + 1)) - float(down[J]) / (lam * j))
        curie = g * j * (j + 1) / (3 * T)
        Z += weight
        chi += weight * (g * curie + mixing)
        sigma += weight * (-(g - 1) * curie - mixing)
    return chi / Z, sigma / Z


# ---------- independent road: 66-state matrices ----------
def spin_matrices(j):
    j = float(j)
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


lz, lp = spin_matrices(L)
sz, sp = spin_matrices(S)
one_l, one_s = np.eye(len(lz)), np.eye(len(sz))
Lz, Sz = np.kron(lz, one_s), np.kron(one_l, sz)
LS = np.kron(lz, sz) + 0.5 * (np.kron(lp, sp.T) + np.kron(lp.T, sp))
moment = Lz + 2 * Sz

ls_values, ls_vectors = np.linalg.eigh(LS)
projector = {}
for J in levels:
    target = float(J * (J + 1) - L * (L + 1) - S * (S + 1)) / 2
    chosen = ls_vectors[:, np.abs(ls_values - target) < 1e-8]
    assert chosen.shape[1] == int(2 * J + 1)
    projector[J] = chosen @ chosen.T
moment_unmixed = sum(P @ moment @ P for P in projector.values())


def diagonalized(T, gap, zeeman):
    """Return chi and sigma from thermal averages in a small field +-b."""
    lam = gap / float(levels[0] + 1)
    b = 2e-4 * T
    averages = []
    for field in (b, -b):
        e, v = np.linalg.eigh(lam * LS + field * zeeman)
        p = np.exp(-(e - e[0]) / T)
        p /= p.sum()
        averages.append([p @ np.sum(v * (A @ v), axis=0) for A in (zeeman, Sz)])
    slope = (np.array(averages[0]) - np.array(averages[1])) / (2 * b)
    return -slope[0], slope[1]


# ---------- tests of the mixing strengths and selection rule ----------
for J in levels:
    for K in levels:
        block = projector[J] @ moment @ projector[K]
        strength = np.sum(block ** 2) / float(2 * J + 1)
        if K == J + 1:
            assert abs(strength - float(up[J])) < 1e-10
        elif abs(K - J) > 1:
            assert strength < 1e-20
        elif K == J:
            expected = float(lande(J) ** 2 * J * (J + 1) / 3)
            assert abs(strength - expected) < 1e-10
assert abs(up[levels[-1]]) == 0      # no level above the highest J

# ---------- tests of the level sums against diagonalization ----------
gap = 1500.0
room = 300.0
for T in (20.0, 100.0, 300.0, 500.0, 1000.0, 3000.0):
    exact = np.array(diagonalized(T, gap, moment))
    assert np.allclose(T * exact, T * np.array(level_sums(T, gap)), atol=2e-5)


def mu_eff(T, chi):
    return np.sqrt(3 * T * chi)


def two_term_mu(T, D):
    return np.sqrt(5 / 7 + 60 / 7 * T / D)


# low temperature: excited levels empty, so the closed formulas must hold
cold = diagonalized(60.0, gap, moment)
assert abs(mu_eff(60.0, cold[0]) - two_term_mu(60.0, gap)) < 1e-5
assert abs(60.0 * cold[1] - (25 / 42 - 20 / 7 * 60.0 / gap)) < 1e-5


def crossing(D, zeeman):
    return brentq(lambda T: T * diagonalized(T, D, zeeman)[1], 150, 600, xtol=1e-6)


T_cross = crossing(gap, moment)
T_sum = brentq(lambda T: level_sums(T, gap)[1], 150, 600)
T_simple = 5 * gap / 24
assert abs(T_cross - T_sum) < 0.02
assert abs(T_cross / T_simple - 1) < 0.03   # thermal population is neglected
signs = np.sign([level_sums(T, gap)[1] for T in np.arange(20.0, 5000.0, 10.0)])
assert signs[0] > 0 and np.count_nonzero(np.diff(signs)) == 1

# causal test: keep thermal population, remove mixing between different J
chi_room, sigma_room = diagonalized(room, gap, moment)
chi_unmixed, sigma_unmixed = diagonalized(room, gap, moment_unmixed)
assert mu_eff(room, chi_unmixed) < 1.0 < 1.45 < mu_eff(room, chi_room)
for T in (100.0, 300.0, 400.0, 600.0):
    assert diagonalized(T, gap, moment_unmixed)[1] > 0

# ---------- worked numbers ----------
J0 = levels[0]
g0 = lande(J0)
kelvin_to_cm = const.k / (const.h * const.c * 100)
mu_B = const.value('Bohr magneton')
b_tesla = mu_B / const.k
print(f"L = {L}, S = {S}, ground J = {J0}, number of states = {len(LS)}")
print(f"Lande factor: J=5/2: {g0}, J=7/2: {lande(J0 + 1)}")
print(f"mixing strength u of J=5/2 with J=7/2: {up[J0]}")
print(f"interval D/k = {gap:.0f} K = {gap * kelvin_to_cm:.0f} cm^-1")
print(f"lambda/k = {gap / float(J0 + 1):.1f} K")
print(f"second interval (7/2 to 9/2) = {gap * 9 / 7:.0f} K")
ratio = 8 / 6 * np.exp(-gap / room)
print(f"population ratio J=7/2 to J=5/2 at 300 K: {ratio:.4f}")
print("effective moment at 300 K, in mu_B:")
print(f"  ground level alone:              {np.sqrt(float(g0**2*J0*(J0+1))):.3f}")
print(f"  all levels, mixing removed:      {mu_eff(room, chi_unmixed):.3f}")
print(f"  ground level plus mixing:        {two_term_mu(room, gap):.3f}")
print(f"  all levels, level sums:          {mu_eff(room, level_sums(room, gap)[0]):.3f}")
print(f"  all levels, diagonalization:     {mu_eff(room, chi_room):.3f}")
chi_molar = const.mu_0 * const.N_A * mu_B ** 2 / const.k * chi_room
print(f"molar susceptibility at 300 K (SI): {chi_molar:.3e} m^3/mol")
print(f"spin sign change, 5D/24:           {T_simple:.1f} K")
print(f"spin sign change, all levels:      {T_cross:.1f} K")
chi_cross = diagonalized(T_cross, gap, moment)[0]
print(f"effective moment at sign change, closed formula: {two_term_mu(T_simple, gap):.3f} mu_B")
print(f"effective moment at sign change, all levels:     {mu_eff(T_cross, chi_cross):.3f} mu_B")
print(f"mu_B B/k at 1 T = {b_tesla:.4f} K")
print("linear response at 1 T: T (K), mu_eff (mu_B), 10^4<Sz>, 10^4<Lz>")
for T in (50.0, 100.0, 200.0, 300.0, 400.0, 500.0):
    chi, sigma = diagonalized(T, gap, moment)
    spin = sigma * b_tesla
    orbital = -chi * b_tesla - 2 * spin
    print(f"  {T:5.0f}  {mu_eff(T, chi):.3f}  {1e4*spin:9.3f}  {1e4*orbital:9.3f}")
print(f"10^4<Sz> at 300 K, 1 T, mixing removed: {1e4*sigma_unmixed*b_tesla:.3f}")
print("sensitivity: D/k (K), mu_eff at 300 K (mu_B), sign change (K)")
for D in (1300.0, 1400.0, 1500.0, 1600.0, 1700.0):
    moment_D = mu_eff(room, diagonalized(room, D, moment)[0])
    assert 1.45 < moment_D < 1.75
    print(f"  {D:.0f}  {moment_D:.3f}  {crossing(D, moment):.1f}")
g_e = abs(const.value('electron g factor'))
print(f"sign change with electron g = {g_e:.5f}: {crossing(gap, Lz + g_e * Sz):.1f} K")
print("PASS")
```

It prints:

```
L = 5, S = 5/2, ground J = 5/2, number of states = 66
Lande factor: J=5/2: 2/7, J=7/2: 52/63
mixing strength u of J=5/2 with J=7/2: 10/7
interval D/k = 1500 K = 1043 cm^-1
lambda/k = 428.6 K
second interval (7/2 to 9/2) = 1929 K
population ratio J=7/2 to J=5/2 at 300 K: 0.0090
effective moment at 300 K, in mu_B:
  ground level alone:              0.845
  all levels, mixing removed:      0.897
  ground level plus mixing:        1.558
  all levels, level sums:          1.583
  all levels, diagonalization:     1.583
molar susceptibility at 300 K (SI): 1.312e-08 m^3/mol
spin sign change, 5D/24:           312.5 K
spin sign change, all levels:      316.5 K
effective moment at sign change, closed formula: 1.581 mu_B
effective moment at sign change, all levels:     1.619 mu_B
mu_B B/k at 1 T = 0.6717 K
linear response at 1 T: T (K), mu_eff (mu_B), 10^4<Sz>, 10^4<Lz>
     50  1.000     67.171   -179.124
    100  1.134     27.188    -83.165
    200  1.365      7.209    -35.283
    300  1.583      0.660    -20.020
    400  1.804     -2.395    -13.427
    500  2.022     -4.007    -10.290
10^4<Sz> at 300 K, 1 T, mixing removed: 13.359
sensitivity: D/k (K), mu_eff at 300 K (mu_B), sign change (K)
  1300  1.685  274.3
  1400  1.630  295.4
  1500  1.583  316.5
  1600  1.542  337.6
  1700  1.506  358.7
sign change with electron g = 2.00232: 313.8 K
PASS
```
